## Question

I want to locate Br atoms on Si(111) by recording their X-ray fluorescence or photoelectron yield while the crystal is turned through the 220 reflection. The yield is fitted with

$$Y = 1 + R + 2\sqrt{R}\, f_H \cos(\nu - 2\pi P_H).$$

Where does this formula come from, and what do the coherent fraction $f_H$ and the coherent position $P_H$ say about the atoms? How does a second reflection turn $P_H$ into an adsorption site?

## Answer

The numbers $f_H$ and $P_H$ are the modulus and the phase of one Fourier component of the distribution of Br atoms. Each reflection measures the position along one direction, modulo one plane spacing. Two reflections, together with a bound on the height, select one of the three high-symmetry sites.

### 1. Premises and conventions

- Fields vary as $e^{i(\omega t-\mathbf k\cdot\mathbf r)}$. The incident wave has wave vector $\mathbf k_0$ and amplitude $E_0$. The diffracted wave has $\mathbf k_H=\mathbf k_0+\mathbf H$ and amplitude $E_H$ across the adsorbate layer.
- For a cubic crystal of edge $a$, $\mathbf H=(2\pi/a)(h,k,l)$. Its length is $2\pi/d_H$, where $d_H=a/\sqrt{h^2+k^2+l^2}$.
- Both waves are polarised perpendicular to the scattering plane, so their electric vectors are parallel.
- The Br atoms lie above the crystal and do not attenuate the waves.
- An atom at $\mathbf r$ contributes a signal proportional to $|E(\mathbf r)|^2$, and signals of different atoms add. This is the angle-integrated dipole yield.
- $Y$ is the yield divided by the yield that the incident wave alone would give.

Define $R$ and $\nu$ through the amplitude ratio in vacuum:

$$\frac{E_H}{E_0}=\sqrt R\,e^{i\nu}.$$

Here $R$ is a ratio of field intensities. The power crossing unit area of the surface is proportional to $|E|^2|\mathbf k\cdot\hat{\mathbf n}|$, with $\hat{\mathbf n}$ the surface normal. The reflected fraction of the power is therefore $R\,|\mathbf k_H\cdot\hat{\mathbf n}|/|\mathbf k_0\cdot\hat{\mathbf n}|$. It equals $R$ if the two waves make equal angles with the surface. Otherwise a measured power fraction has to be divided by this ratio of projections before it is used as $R$.

### 2. One atom in the standing wave

The total field at $\mathbf r$ is

$$E(\mathbf r)=E_0\,e^{i(\omega t-\mathbf k_0\cdot\mathbf r)}\left[1+\sqrt R\,e^{i(\nu-\mathbf H\cdot\mathbf r)}\right].$$

The factor in front of the bracket has modulus $|E_0|$. Multiplying the bracket by its complex conjugate gives

$$\frac{|E(\mathbf r)|^2}{|E_0|^2}=1+R+\sqrt R\left[e^{i(\nu-\mathbf H\cdot\mathbf r)}+e^{-i(\nu-\mathbf H\cdot\mathbf r)}\right]
=1+R+2\sqrt R\cos(\nu-\mathbf H\cdot\mathbf r).$$

The intensity is constant on planes perpendicular to $\mathbf H$ and repeats after $d_H$ along $\mathbf H$. A change of $\nu$ by $2\pi$ moves the pattern by one spacing.

### 3. Many atoms

Let $\rho(\mathbf r)$ be the distribution of the Br atoms, normalised to $\int\rho\,d^3r=1$. Define

$$F_H=\int\rho(\mathbf r)\,e^{i\mathbf H\cdot\mathbf r}\,d^3r=f_H\,e^{2\pi iP_H},\qquad f_H\ge 0.$$

Since $\rho$ is real and non-negative, the triangle inequality gives $f_H\le\int\rho\,d^3r=1$. The phase $P_H$ is defined modulo 1, provided $f_H\neq0$.

The average of the interference term is

$$\int\rho\cos(\nu-\mathbf H\cdot\mathbf r)\,d^3r
=\mathrm{Re}\left[e^{i\nu}F_H^*\right]
=f_H\cos(\nu-2\pi P_H).$$

The terms $1+R$ do not depend on position. Hence

$$\boxed{Y=1+R+2\sqrt R\,f_H\cos(\nu-2\pi P_H)}$$

**Choice of origin.** If the origin is moved by $\mathbf t$, the new position is $\mathbf r'=\mathbf r-\mathbf t$. Then

$$\nu-\mathbf H\cdot\mathbf r=(\nu-\mathbf H\cdot\mathbf t)-\mathbf H\cdot\mathbf r'.$$

Both $\nu$ and $2\pi P_H$ decrease by $\mathbf H\cdot\mathbf t$, and $Y$ is unchanged. A value of $P_H$ therefore has a meaning once the origin used for $\nu$ is stated.

### 4. What lowers the coherent fraction

Let $s$ be the coordinate of an atom along $\mathbf H$, so that $\mathbf H\cdot\mathbf r=2\pi s/d_H$. Suppose a fraction $c$ of the atoms occupies sites $s_j$ with weights $p_j$, where $\sum_jp_j=1$. Each of these atoms has a displacement $u$ along $\mathbf H$, whose distribution is the same at every site. The other atoms are spread uniformly over $s$.

The uniform part contributes nothing, because

$$\frac1{d_H}\int_0^{d_H}e^{2\pi is/d_H}\,ds=0.$$

For the ordered part, the average over sites and the average over displacements factorise:

$$F_H=c\left[\sum_jp_j\,e^{2\pi is_j/d_H}\right]\left\langle e^{2\pi iu/d_H}\right\rangle .$$

**Two equal sites.** With $p_1=p_2=1/2$ and $\Delta s=s_1-s_2$, take out the mean phase:

$$\tfrac12\left(e^{2\pi is_1/d_H}+e^{2\pi is_2/d_H}\right)
=e^{i\pi(s_1+s_2)/d_H}\cos\frac{\pi\Delta s}{d_H}.$$

The modulus is $|\cos(\pi\Delta s/d_H)|$. If the cosine is positive, $P_H$ belongs to the midpoint of the two sites. If it is negative, $P_H$ is shifted from that value by $1/2$. The separation $\Delta s$ is measured along $\mathbf H$; it is a difference of heights if $\mathbf H$ is normal to the surface.

**Vibration.** Take a Gaussian distribution of $u$ with zero mean and variance $\langle u^2\rangle$, and write $q=2\pi/d_H$. Completing the square in the exponent gives

$$-\frac{u^2}{2\langle u^2\rangle}+iqu
=-\frac{(u-iq\langle u^2\rangle)^2}{2\langle u^2\rangle}-\frac{q^2\langle u^2\rangle}{2}.$$

The shifted Gaussian has the same integral as the unshifted one: the integrand is analytic and vanishes at large $|\mathrm{Re}\,u|$, so the integration line may be moved back to the real axis. What remains is

$$\left\langle e^{iqu}\right\rangle=e^{-q^2\langle u^2\rangle/2}=\exp\left(-\frac{2\pi^2\langle u^2\rangle}{d_H^2}\right).$$

This factor is real and positive, so it lowers $f_H$ and leaves $P_H$ unchanged. For two equal sites the three factors combine to

$$f_H=c\left|\cos\frac{\pi\Delta s}{d_H}\right|\exp\left(-\frac{2\pi^2\langle u^2\rangle}{d_H^2}\right).$$

### 5. From yields to $f_H$ and $P_H$

Let $C=f_H\cos2\pi P_H$ and $S=f_H\sin2\pi P_H$. At a setting $j$ of the crystal where $R_j\neq0$ and $\nu_j$ are known, the yield formula becomes linear in $C$ and $S$:

$$y_j\equiv\frac{Y_j-1-R_j}{2\sqrt{R_j}}=C\cos\nu_j+S\sin\nu_j .$$

Take two settings. Multiply the first equation by $\sin\nu_2$, the second by $\sin\nu_1$, and subtract; this removes $S$. Using cosines in the same way removes $C$. The results are

$$C=\frac{y_1\sin\nu_2-y_2\sin\nu_1}{\sin(\nu_2-\nu_1)},\qquad
S=\frac{y_2\cos\nu_1-y_1\cos\nu_2}{\sin(\nu_2-\nu_1)}.$$

They require $\sin(\nu_2-\nu_1)\neq0$. Then $f_H=\sqrt{C^2+S^2}$, and the signs of $C$ and $S$ fix the quadrant of $2\pi P_H$.

### 6. Sites on a (111) surface

Start with an fcc crystal whose outward normal is $\hat{\mathbf n}=(1,1,1)/\sqrt3$. Put the origin on an atom of the top layer, at its position in the continued bulk lattice. The layer spacing is $d_{111}=a/\sqrt3$.

The lattice vector $\mathbf b=(a/2)(-1,-1,0)$ has $\mathbf b\cdot\hat{\mathbf n}=-d_{111}$, so it leads to an atom in the next layer down. Its lateral part is

$$\mathbf b+d_{111}\hat{\mathbf n}=\frac a6(-1,-1,2).$$

A site vertically above an atom $n$ layers below the top layer has $n$ times this lateral offset. Thus $n=0$ is atop, $n=1$ is hcp and $n=2$ is fcc. An adsorbate at height $z=\zeta d_{111}$ is at

$$\mathbf r=\frac{\zeta a}{3}(1,1,1)+\frac{na}{6}(-1,-1,2).$$

Insert this into $\mathbf H\cdot\mathbf r/2\pi$:

$$\frac{\mathbf H\cdot\mathbf r}{2\pi}
=\frac{(h+k+l)\zeta}{3}+\frac{n(2l-h-k)}{6}
=\frac{(h+k+l)(\zeta+n)}{3}-\frac{n(h+k)}{2}.$$

For a reciprocal vector of an fcc lattice, $h,k,l$ are all even or all odd. Then $(h+k)/2$ is an integer and drops out of the phase:

$$\boxed{P_{hkl}=\frac{(h+k+l)(\zeta+n)}{3}\pmod 1}$$

Three cases follow:

- $(111)$ gives $P_{111}=\zeta$ modulo 1, whatever the site.
- $(\bar111)$ gives $P_{\bar111}=(\zeta+n)/3$ modulo 1. If $0<\zeta<1$, this is $(P_{111}+n)/3$.
- $(220)$ gives $P_{220}=4(\zeta+n)/3=(4\zeta+n)/3$ modulo 1, since the two expressions differ by the integer $n$.

The choice within the 220 family matters. The vector $(2\bar20)$ lies in the surface plane and has $h+k+l=0$, so it gives $P=0$ for all three sites and cannot tell them apart.

**The Si(111) double layer.** Model the substrate as a diamond-type lattice that ends with a complete double layer. Its translation lattice is fcc, so the boxed relation still holds with the origin on an upper atom. One lower atom of the double layer sits at $(a/4)(-1,-1,1)$. Its height is $-d_{111}/4$, and its lateral part is

$$\frac a4(-1,-1,1)+\frac a{12}(1,1,1)=\frac a6(-1,-1,2).$$

This is the offset for $n=1$. The three sites are therefore atop an upper atom ($n=0$), above a lower atom ($n=1$), and the hollow of the double layer ($n=2$).

A 111 position referred to the mid-plane of the double layer is larger by $1/8$, because that plane lies $d_{111}/8$ below the origin used here.

### 7. Triangulation

Every $P_{hkl}$ above depends on height and site through the sum $\zeta+n$. Raising the atom by one layer spacing and replacing $n$ by $n-1$ changes none of them, so a bound on the height is needed. Take $0<\zeta<1$. Then $\zeta=P_{111}$, with $P_{111}$ read between 0 and 1, and the 220 relation gives

$$n=3P_{220}-4P_{111}\pmod 3 .$$

The 220 reflection alone is not sufficient. For each $n$ it allows the heights $\zeta=(3P_{220}-n+3m)/4$ with integer $m$. These are $3/4$ apart, so at least one of them falls in any open interval of length 1. All three sites remain possible until $P_{111}$ is added.

### 8. Numerical illustration: Br on Si(111)

Use the model surface of section 6 with an assumed cubic edge of 5.4 Å. The spacings are $d_{111}=$ 3.12 Å and $d_{220}=$ 1.91 Å. Suppose that the Br yield at the $(220)$ reflection has these readings:

| Setting | $R$ | $\nu/2\pi$ | $Y$ |
|---|---|---|---|
| 1 | 0.9 | 0.35 | 0.46 |
| 2 | 0.8 | 0.1 | 2.66 |

Let the $(111)$ reflection have given $P_{111}=$ 0.7, with the same origin on an upper Si atom. The Br atoms are taken to occupy one of the three site types, with $0<\zeta<1$.

**Coherent fraction and position.** The reduced yields are $y_1=$ −0.759 and $y_2=$ 0.481. Section 5 then gives $C=$ 0.835 and $S=$ −0.331. Since $C>0$ and $S<0$, the phase lies in the fourth quadrant, and

$f_{220}=$ 0.898, $P_{220}=$ 0.940.

**Site.** Compare this $P_{220}$ with $(4P_{111}+n)/3$ modulo 1. The distance in the last column is the shorter way round the unit interval.

| Site | $n$ | Predicted $P_{220}$ | Distance from the reading |
|---|---|---|---|
| Atop upper Si | 0 | 0.933 | 0.007 |
| Above lower Si | 1 | 0.267 | 0.327 |
| Hollow | 2 | 0.600 | 0.340 |

The atop site fits best.

**Height.** The 111 reading gives $z=P_{111}d_{111}=$ 2.18 Å. For the atop site, the 220 reading gives $z=\tfrac34P_{220}d_{111}=$ 2.20 Å. The two heights differ by less than a tenth of an ångström.

**Meaning of $f_{220}$.** One coherent fraction cannot separate the three factors of section 4. If a single factor is responsible, the reading corresponds to one of the following:

- an ordered fraction $c=$ 0.898, with the other atoms spread uniformly;
- an rms vibration along $[220]$ of $\sqrt{\langle u^2\rangle}=(d_{220}/\pi)\sqrt{-\tfrac12\ln f_{220}}=$ 0.141 Å;
- two equally occupied positions separated along $[220]$ by $\Delta s=(d_{220}/\pi)\arccos f_{220}=$ 0.276 Å, taking the smallest separation.

Within this model, the two reflections place Br atop the upper Si atoms, at a height of 2.18 Å from the 111 reading.